# Referee comment: the G = 0 convention in the PAW Hartree energy: verification in Python

```python
# PAW Hartree energy and the G = 0 convention (Hartree atomic units).
# rho = charge density (nuclei positive) = rho_smooth + delta, delta confined, no multipoles.
# M2 = int r^2 delta, phibar = -(2 pi / 3 Omega) M2, q = net cell charge, f = occupation.
# "AE": all-electron potential has zero average. "std": smooth plane-wave sum without G = 0
# plus one-centre terms without background. Claims under test, for a frozen density:
#   phi_std - phi_AE = phibar,  E_std - E_AE = q phibar,
#   eps_std - eps_AE = -phibar + q d(phibar)/df,  P_std - P_AE = q phibar / Omega.
# Example: frozen LDA Mg2+ density in a simple cubic cell. E_AE comes from analytic Gaussian
# integrals plus an Ewald split of the kernel; E_std from plane waves plus radial quadrature.
# The 16s9p basis leaves E_tot about 0.0007 Ha and the electrostatic energies about 0.0025 Ha
# too high. It limits Q_hat to about 0.02 e, M2 to 0.003 e bohr^2 and phibar to 1e-5 Ha.
# The identities under test don't depend on this.
import math
import numpy as np
from numpy.polynomial import legendre as leg
from scipy.constants import physical_constants as pc
from pyscf import gto, dft, scf, lib

lib.num_threads(1)
scf.hf.MUTE_CHKFILE = True
pi = np.pi
EV = pc['Hartree energy in eV'][0]
GPA = pc['Hartree energy'][0] / pc['Bohr radius'][0]**3 / 1e9

Z = 12.0
basis = [[0, [0.3 * 2.5**k, 1.0]] for k in range(16)] + [[1, [0.3 * 2.5**k, 1.0]] for k in range(9)]
mol = gto.M(atom='Mg 0 0 0', basis={'Mg': basis}, charge=2, verbose=0)
mf = dft.RKS(mol)
mf.chkfile = None
mf.xc = 'lda,vwn'
mf.conv_tol = 1e-10
e_lda = mf.kernel()
assert mf.converged and np.ptp(mf.mo_energy[2:5]) < 1e-6
dm0 = mf.make_rdm1()
c2p = mf.mo_coeff[:, 2:5]
dm2p = c2p @ c2p.T / 3.0          # one electron spread evenly over the 2p shell
vnuc = mol.intor('int1e_nuc')

# radial grid: Gauss-Legendre panels with breaks at all matching radii
edges = np.array([0.0] + [2.0**-j for j in range(18, -1, -1)] + [1.25, 1.5, 1.75, 2.0]
                 + [2.5 + 0.5 * j for j in range(12)])
NG = 24
xg, wg = leg.leggauss(NG)
cum_mat = leg.legvander(xg, NG) @ leg.legint(np.eye(NG), lbnd=-1, axis=0) @ np.linalg.inv(leg.legvander(xg, NG - 1))
half = np.diff(edges) / 2
r = ((edges[:-1] + half)[:, None] + half[:, None] * xg).ravel()
w = (half[:, None] * wg).ravel()
dV = 4 * pi * r**2 * w

def cumulative(func):
    fp = func.reshape(-1, NG) * half[:, None]
    start = np.concatenate([[0.0], np.cumsum(fp @ wg)[:-1]])
    return (fp @ cum_mat.T + start[:, None]).ravel()

ao_z = dft.numint.eval_ao(mol, np.outer(r, [0.0, 0.0, 1.0]))
ao_d = dft.numint.eval_ao(mol, np.outer(r, np.ones(3) / np.sqrt(3)))
def density(dm, ao=ao_z):
    return np.einsum('pi,pi->p', ao @ dm, ao)
assert np.sum(dV * abs(density(dm0) - density(dm0, ao_d))) < 1e-7
assert abs(np.sum(dV * density(dm0)) - 10) < 1e-8

def shape(rg):
    g = np.where(r < rg, (1 - (r / rg)**2)**6, 0.0)
    return g / np.sum(dV * g)

def pseudize(dm, z, rc, rg):
    a = dft.numint.eval_ao(mol, np.array([[0.0, 0.0, rc]]), deriv=3)
    a0, a1, a2, a3 = a[0][0], a[3][0], a[9][0], a[19][0]
    der = [a0 @ dm @ a0, 2 * a1 @ dm @ a0, 2 * a2 @ dm @ a0 + 2 * a1 @ dm @ a1,
           2 * a3 @ dm @ a0 + 6 * a2 @ dm @ a1]
    mat = [[math.perm(2 * j, d) * rc**(2 * j - d) for j in range(4)] for d in range(4)]
    c = np.linalg.solve(np.array(mat), np.array(der))
    n = density(dm)
    nt = np.where(r < rc, sum(c[j] * r**(2 * j) for j in range(4)), n)
    qhat = z - np.sum(dV * (n - nt))
    rho_s = -nt + qhat * shape(rg)
    return n, rho_s, qhat, np.sum(dV * r**2 * (-n - rho_s))

def shell_energy(z, rho):         # Coulomb energy of point charge z plus spherical rho
    dq = 4 * pi * r**2 * rho
    return np.sum(w * (z + cumulative(dq)) * dq / r)

def free_energy(dm):              # electron-nucleus plus Hartree, analytic integrals
    return np.sum(dm * vnuc) + 0.5 * np.sum(dm * mf.get_j(mol, dm))
assert abs(free_energy(dm0) - shell_energy(Z, -density(dm0))) < 1e-7

# reciprocal shells of the simple cubic lattice
NMAX = 56
ii = np.arange(-NMAX, NMAX + 1)
msq = (ii[:, None, None]**2 + ii[None, :, None]**2 + ii[None, None, :]**2).ravel()
count = np.bincount(msq)[:NMAX**2 + 1]
shells = np.nonzero(count)[0][1:]
count = count[shells]
points = [(0.5, 0.5, 0.5), (0.5, 0.5, 0.0), (0.5, 0.25, 0.25)]
phases = []
for s in points:
    cx, cy, cz = (np.cos(2 * pi * ii * t) for t in s)
    prod = (cx[:, None, None] * cy[None, :, None] * cz[None, None, :]).ravel()
    phases.append(np.bincount(msq, weights=prod)[shells])
cache = {}
def lattice(vol):
    if vol not in cache:
        G = 2 * pi / vol**(1 / 3) * np.sqrt(shells)
        cache[vol] = (G, np.sinc(np.outer(G, r) / pi))
    return cache[vol]
xk, wk = leg.leggauss(300)
kk, wk = 17.5 * (xk + 1), 17.5 * wk
sinc_k = np.sinc(np.outer(kk, r) / pi)

def ewald_shift(z, n, vol, eta):  # periodic minus isolated energy; short-range images negligible
    G, S = lattice(vol)
    q = z - np.sum(dV * n)
    rec = 2 * pi / vol * np.sum(count * (z - S @ (dV * n))**2 * np.exp(-G**2 / (4 * eta**2)) / G**2)
    iso = np.sum(wk * (z - sinc_k @ (dV * n))**2 * np.exp(-kk**2 / (4 * eta**2))) / pi
    return rec - iso - pi * q**2 / (2 * eta**2 * vol)

def e_ae(dm, vol, eta=2.0):
    return free_energy(dm) + ewald_shift(Z, density(dm), vol, eta)

def smooth_sum(rho, vol):
    G, S = lattice(vol)
    return 2 * pi / vol * np.sum(count * (S @ (dV * rho))**2 / G**2)

def e_std(dm, rc, rg, vol, fu=0.0):   # fu = real electrons in a uniform state
    n, rho_s, _, _ = pseudize(dm, Z, rc, rg)
    ins = r < rc
    return (smooth_sum(rho_s, vol) + shell_energy(Z, -(n + fu / vol) * ins)
            - shell_energy(0.0, (rho_s - fu / vol) * ins))

VOL, Q, H, VDENSE, BULK = 1000.0, 2.0, 0.1, 150.0, 100.0
G, S = lattice(VOL)
n0 = density(dm0)
EAE = e_ae(dm0, VOL)
assert abs(EAE - e_ae(dm0, VOL, 1.5)) < 1e-7
phi_ae = [4 * pi / VOL * np.sum(p * (Z - S @ (dV * n0)) * np.exp(-G**2 / 16.0) / G**2)
          - pi * Q / (4.0 * VOL) for p in phases]
eps_ae_2p = (e_ae(dm0 + H * dm2p, VOL) - e_ae(dm0 - H * dm2p, VOL)) / (2 * H)
EAE_hole = e_ae(dm0 - dm2p, VOL)
print(f"Mg2+ LDA: E_tot = {e_lda:.5f} Ha, eps_2p = {mf.mo_energy[2]:.5f} Ha")
print(f"cell: L = {VOL**(1/3):.1f} bohr, Omega = {VOL:.0f} bohr^3, q = {Q:.0f}")
print(f"electrostatic energy, free ion = {free_energy(dm0):.6f} Ha")
print(f"periodic shift = {EAE - free_energy(dm0):.6f} Ha, E_AE = {EAE:.6f} Ha")
print(f"phi_AE at cell corner = {phi_ae[0]:.6f} Ha/e")
print(f"electrostatic part of eps_2p, AE = {eps_ae_2p:.6f} Ha")

res = {}
for name, rc, rg in [('A', 2.0, 2.0), ('B', 2.0, 1.5), ('C', 1.5, 1.5)]:
    n, rho_s, qhat, m2 = pseudize(dm0, Z, rc, rg)
    delta = -n - rho_s
    inner = cumulative(4 * pi * r * delta)
    phi = (Z + cumulative(4 * pi * r**2 * delta)) / r + np.sum(w * 4 * pi * r * delta) - inner
    assert np.max(abs(phi[r > rc])) < 1e-9
    int_phi = np.sum(dV * phi)
    assert abs(int_phi + 2 * pi / 3 * m2) < 1e-8
    ks = 0.01                      # next term of the small-k series is of relative size 1e-5
    limit = 4 * pi * (Z + np.sum(dV * delta * np.sinc(ks * r / pi))) / ks**2
    assert abs(limit / (-2 * pi / 3 * m2) - 1) < 1e-4
    pb = -2 * pi / (3 * VOL) * m2
    phi_s = [4 * pi / VOL * np.sum(p * (S @ (dV * rho_s)) / G**2) for p in phases]
    for u, v in zip(phi_s, phi_ae):
        assert abs(u - v - pb) < 1e-6
    Ec, En = e_std(dm0, rc, rg, VOL), e_std(dm0, rc, rg, VOL, 2.0)
    assert abs(Ec - EAE - Q * pb) < 1e-6 and abs(En - EAE) < 1e-6
    eps_u = (e_std(dm0, rc, rg, VOL, 2 + H) - e_std(dm0, rc, rg, VOL, 2 - H)) / (2 * H)
    assert abs(eps_u + pb) < 1e-6
    dpb = -2 * pi / (3 * VOL) * pseudize(dm2p, 0.0, rc, rg)[3]
    sh = [(e_std(dm0 + H * dm2p, rc, rg, VOL, fu) - e_std(dm0 - H * dm2p, rc, rg, VOL, fu))
          / (2 * H) - eps_ae_2p for fu in (2.0, 0.0)]
    assert abs(sh[0] + pb) < 1e-6 and abs(sh[1] - (-pb + Q * dpb)) < 1e-6
    assert abs(Q * dpb) > 1e-5     # the state-dependent term is resolved
    resid = (e_std(dm0 - dm2p, rc, rg, VOL, 2.0) - En + eps_u) - (EAE_hole - EAE)
    assert abs(resid + dpb) < 1e-6
    res[name] = (pb, m2)
    print(f"{name}: r_c = {rc} bohr, r_g = {rg} bohr, Q_hat = {qhat:.5f} e, M2 = {m2:.5f} e bohr^2")
    print(f"{name}: int phi[delta] = {int_phi:.5f} Ha bohr^3, phibar = {pb:.6f} Ha = {pb*EV:.4f} eV")
    print(f"{name}: phi_smooth at corner = {phi_s[0]:.6f} Ha/e, offset = {phi_s[0]-phi_ae[0]:.6f} Ha/e")
    print(f"{name}: E_std(q=2) = {Ec:.6f} Ha, minus E_AE = {Ec-EAE:.6f} Ha = {(Ec-EAE)*EV:.4f} eV")
    print(f"{name}: E_std(q=0, uniform electrons) - E_AE = {En-EAE:.1e} Ha")
    print(f"{name}: level shift q=0: uniform {eps_u:.6f} Ha, 2p {sh[0]:.6f} Ha")
    print(f"{name}: level shift q=2: 2p {sh[1]:.6f} Ha, dphibar/df = {dpb:.6f} Ha")
    print(f"{name}: consistent 2p-hole formation residual = {resid:.6f} Ha")
    print(f"{name}: phibar at {VDENSE:.0f} bohr^3/atom = {pb*VOL/VDENSE:.5f} Ha = {pb*VOL/VDENSE*EV:.3f} eV")

pa, pbb, pcc = res['A'][0], res['B'][0], res['C'][0]
assert min(abs(pa - pbb), abs(pa - pcc), abs(pbb - pcc)) > 1e-5
print(f"phibar A-B = {pa-pbb:.6f} Ha = {(pa-pbb)*EV:.4f} eV, A-C = {pa-pcc:.6f} Ha = {(pa-pcc)*EV:.4f} eV")
print(f"A-C at {VDENSE:.0f} bohr^3/atom = {(pa-pcc)*VOL/VDENSE*EV:.3f} eV")

for m in (1, 2, 3):                # m^3 ions, one uniform electron removed in total
    off = m**3 * (e_std(dm0, 2.0, 2.0, VOL, 2 - 1 / m**3) - EAE)
    assert abs(off - pa) < 1e-6 * m**3
    print(f"A: supercell of {m**3} ions, q = 1: E_std - E_AE = {off:.6f} Ha")

vp, vm = 1010.0, 990.0             # central difference error of relative size 1e-4
dp = -((e_std(dm0, 2.0, 2.0, vp) - e_ae(dm0, vp)) - (e_std(dm0, 2.0, 2.0, vm) - e_ae(dm0, vm))) / (vp - vm)
assert abs(dp / (Q * pa / VOL) - 1) < 1e-3
print(f"A: P_std - P_AE: difference {dp:.4e}, formula {Q*pa/VOL:.4e} Ha/bohr^3 = {Q*pa/VOL*GPA:.4f} GPa")
print(f"model B = {BULK:.0f} GPa = {BULK/GPA:.4e} Ha/bohr^3")
print(f"A: relaxation volume shift from bare cell pressure, q = 1, dense model = {pa*VOL/VDENSE/(BULK/GPA):.2f} bohr^3")

zi, rg = 2.0, 2.0
g = shape(rg)
vloc = -(cumulative(4 * pi * r**2 * zi * g) / r + np.sum(w * 4 * pi * r * zi * g) - cumulative(4 * pi * r * zi * g))
alpha = np.sum(dV * (vloc + zi / r))
assert abs(alpha - 2 * pi / 3 * zi * 3 * rg**2 / 17) < 1e-8
e_point = ewald_shift(zi, 0 * r, VOL, 2.0)
e_smooth = smooth_sum(zi * g, VOL) - shell_energy(0.0, zi * g)
assert abs(e_smooth - e_point - zi * alpha / VOL) < 1e-7
print(f"ion Z = {zi:.0f}, r_g = {rg} bohr: <r^2> = {np.sum(dV*g*r**2):.5f} bohr^2, alpha = {alpha:.5f} Ha bohr^3")
print(f"point Ewald = {e_point:.6f} Ha, smooth sum minus self = {e_smooth:.6f} Ha")
print(f"difference = {e_smooth-e_point:.6f} Ha, Z alpha / Omega = {zi*alpha/VOL:.6f} Ha")
print("finished without a failed check")
```

It prints:

```
Mg2+ LDA: E_tot = -198.29082 Ha, eps_2p = -2.45712 Ha
cell: L = 10.0 bohr, Omega = 1000 bohr^3, q = 2
electrostatic energy, free ion = -380.949334 Ha
periodic shift = -0.587649 Ha, E_AE = -381.536983 Ha
phi_AE at cell corner = -0.170482 Ha/e
electrostatic part of eps_2p, AE = -8.381180 Ha
A: r_c = 2.0 bohr, r_g = 2.0 bohr, Q_hat = 2.90236 e, M2 = -5.44177 e bohr^2
A: int phi[delta] = 11.39721 Ha bohr^3, phibar = 0.011397 Ha = 0.3101 eV
A: phi_smooth at corner = -0.159085 Ha/e, offset = 0.011397 Ha/e
A: E_std(q=2) = -381.514188 Ha, minus E_AE = 0.022794 Ha = 0.6203 eV
A: E_std(q=0, uniform electrons) - E_AE = -1.5e-11 Ha
A: level shift q=0: uniform -0.011397 Ha, 2p -0.011397 Ha
A: level shift q=2: 2p -0.012307 Ha, dphibar/df = -0.000455 Ha
A: consistent 2p-hole formation residual = 0.000455 Ha
A: phibar at 150 bohr^3/atom = 0.07598 Ha = 2.068 eV
B: r_c = 2.0 bohr, r_g = 1.5 bohr, Q_hat = 2.90236 e, M2 = -4.54545 e bohr^2
B: int phi[delta] = 9.51997 Ha bohr^3, phibar = 0.009520 Ha = 0.2591 eV
B: phi_smooth at corner = -0.160962 Ha/e, offset = 0.009520 Ha/e
B: E_std(q=2) = -381.517943 Ha, minus E_AE = 0.019040 Ha = 0.5181 eV
B: E_std(q=0, uniform electrons) - E_AE = -1.6e-11 Ha
B: level shift q=0: uniform -0.009520 Ha, 2p -0.009520 Ha
B: level shift q=2: 2p -0.009294 Ha, dphibar/df = 0.000113 Ha
B: consistent 2p-hole formation residual = -0.000113 Ha
B: phibar at 150 bohr^3/atom = 0.06347 Ha = 1.727 eV
C: r_c = 1.5 bohr, r_g = 1.5 bohr, Q_hat = 4.79816 e, M2 = -3.77408 e bohr^2
C: int phi[delta] = 7.90441 Ha bohr^3, phibar = 0.007904 Ha = 0.2151 eV
C: phi_smooth at corner = -0.162578 Ha/e, offset = 0.007904 Ha/e
C: E_std(q=2) = -381.521174 Ha, minus E_AE = 0.015809 Ha = 0.4302 eV
C: E_std(q=0, uniform electrons) - E_AE = -1.6e-11 Ha
C: level shift q=0: uniform -0.007904 Ha, 2p -0.007904 Ha
C: level shift q=2: 2p -0.008077 Ha, dphibar/df = -0.000086 Ha
C: consistent 2p-hole formation residual = 0.000086 Ha
C: phibar at 150 bohr^3/atom = 0.05270 Ha = 1.434 eV
phibar A-B = 0.001877 Ha = 0.0511 eV, A-C = 0.003493 Ha = 0.0950 eV
A-C at 150 bohr^3/atom = 0.634 eV
A: supercell of 1 ions, q = 1: E_std - E_AE = 0.011397 Ha
A: supercell of 8 ions, q = 1: E_std - E_AE = 0.011397 Ha
A: supercell of 27 ions, q = 1: E_std - E_AE = 0.011397 Ha
A: P_std - P_AE: difference 2.2797e-05, formula 2.2794e-05 Ha/bohr^3 = 0.6706 GPa
model B = 100 GPa = 3.3989e-03 Ha/bohr^3
A: relaxation volume shift from bare cell pressure, q = 1, dense model = 22.35 bohr^3
ion Z = 2, r_g = 2.0 bohr: <r^2> = 0.70588 bohr^2, alpha = 2.95679 Ha bohr^3
point Ewald = -0.567459 Ha, smooth sum minus self = -0.561546 Ha
difference = 0.005914 Ha, Z alpha / Omega = 0.005914 Ha
finished without a failed check
```
